Why AlN growth efficiency falls with pressure: adducts, pairing and diffusion

**1. What scaling fixes before any chemistry is solved**

Let η be the growth efficiency of AlN: the number of Al atoms deposited divided by the number supplied. Gas carrying Al precursor flows for a time τ through a channel of height H above a hot floor that absorbs every precursor molecule reaching it. Two processes compete for the Al: diffusion to the floor, with diffusivity D, and association of Al species in pairs, which removes Al from the gas at the rate k₂n² for number density n. The inlet density is n₀.

Count molecules as a unit of their own, separate from length and time. Then k₂ has the unit m³ per molecule per second, and the molecule count cancels only in the product k₂n₀, which is a rate. The independent dimensionless groups are therefore two:

η = F(Dτ/H², k₂n₀τ).

Pressure p enters through three quantities. Temperature T, the Al mole fraction y and the total molar flow are held fixed.

- Ideal gas: n₀ = yp/(k_B T), so n₀ ∝ yp.
- Dilute-gas diffusion: the mean free path varies as 1/p, so D ∝ 1/p.
- Fixed molar flow: a denser gas moves more slowly, with velocity ∝ 1/p, so τ ∝ p.

The first group is then independent of pressure. If k₂ does not depend on pressure, the second varies as yp². Hence

η = F(constant, constant × yp²).

Doubling the pressure and cutting the Al fraction to a quarter must leave η unchanged. Diffusion alone cannot make η fall under these conditions. Any fall must come from the second group, or from a loss not yet listed.

**2. The adduct step: bimolecular, but not itself a loss**

Trimethylaluminium binds ammonia to form an adduct, which can eliminate methane to give the amide (CH₃)₂AlNH₂. Binding is bimolecular, with rate k_b n_Al n_NH₃. Ammonia is in large excess, so n_NH₃ hardly changes and the rate is a constant times n_Al: first order in Al. The step also conserves Al. An adduct or amide that reaches the floor delivers its Al atom just as the parent molecule does. The statement that adduct formation consumes precursor bimolecularly therefore does not explain a lost efficiency. The loss needs a further step that turns Al–N species into products that do not deposit. For the loss to be of second order in Al, two such species must meet, as they do when they associate in pairs.

The adduct equilibrium can still control the strength of that further step. Suppose binding and release are fast, with equilibrium constant K_b. The bound fraction of Al is

θ = K_b n_NH₃/(1 + K_b n_NH₃).

If bound species pair with constant k_aa, the loss rate is k_aa(θn)², so the effective constant is

k₂ = θ²k_aa.

For the 20 kPa example of section 4, a direct integration with explicit exchange at θ = 0.5 gives an efficiency of 0.4295, the same to four digits as the single-species equation with this k₂.

When K_b n_NH₃ ≫ 1, θ is close to one and k₂ does not depend on pressure. When K_b n_NH₃ ≪ 1, θ ∝ p at fixed ammonia fraction, so k₂ ∝ p² and the second group of section 1 varies as yp⁴. The value θ = 0.5 is only illustrative. Binding releases heat and costs entropy, so K_b falls steeply with temperature, and at the 1000 K used below the reversible adduct is expected to be largely dissociated. From here on the amide is taken to form early, completely and irreversibly, so all gas-phase Al can pair and k₂ is a constant. This is an assumption of the model, not a result.

**3. Diffusion alone**

Let z be the height above the floor. With plug flow and no diffusion along the stream, a slice of gas obeys ∂n/∂t = D ∂²n/∂z², with n = 0 at z = 0 and ∂n/∂z = 0 at the ceiling z = H. The slowest-decaying solution is sin(πz/2H), which satisfies both conditions. Two derivatives bring down −(π/2H)², so it decays at the rate

k_d = π²D/(4H²).

The lumped model uses this rate for all the Al: dn/dt = −k_d n. The fraction deposited after time τ is

η₀ = 1 − e^(−a), a = k_d τ.

Take round model parameters: T = 1000 K, H = 10 mm, and at 10 kPa D = 8×10⁻⁴ m²/s and τ = 0.10 s. Then

k_d = π² × 8×10⁻⁴/(4 × 10⁻⁴) = 19.74 s⁻¹,
a = 19.74 × 0.10 = 1.974,
η₀ = 1 − e^(−1.974) = 0.861.

This value holds at every pressure, because D ∝ 1/p and τ ∝ p cancel in a.

The cancellation depends on how the reactor is run. If the gas velocity is held fixed instead, τ is constant and a ∝ 1/p. The efficiency then falls from 0.981 at 5 kPa to 0.390 at 40 kPa with no gas-phase loss at all. A fall of η with pressure says nothing about chemistry until the flow condition is known.

**4. Pairing against deposition**

For identical molecules with encounter constant k₂, the number of pairing events per volume and time is ½k₂n², the half preventing each pair from being counted twice. Each event removes two monomers, so the monomer loss is k₂n². Let k₁ be the rate constant of any parasitic loss of first order in Al, and let K = k_d + k₁. The balance is

dn/dt = −Kn − k₂n².

Put v = 1/n. Then dv/dt = −(1/n²) dn/dt = K/n + k₂, that is,

dv/dt = Kv + k₂.

This is linear. With v(0) = 1/n₀ its solution is

v = (1/n₀ + k₂/K)e^(Kt) − k₂/K.

Multiply by n₀e^(−Kt) to obtain n₀e^(−Kt)/n = 1 + (k₂n₀/K)(1 − e^(−Kt)), and call the right-hand side g(t). So

n = n₀e^(−Kt)/g.

Differentiating g gives dg/dt = k₂n₀e^(−Kt), hence n = (1/k₂)(dg/dt)/g, and the time integral of n is a logarithm:

∫₀^τ n dt = (1/k₂) ln g(τ), since g(0) = 1.

Deposition takes place at the rate k_d n, so η = (k_d/n₀)∫₀^τ n dt, or

η = (k_d/k₂n₀) ln[1 + (k₂n₀/K)(1 − e^(−Kτ))].

This agrees with direct integration of the rate equation to within 10⁻⁷, with and without k₁.

Now isolate pairing by setting k₁ = 0, and define x = k₂n₀/k_d. Then

η = ln(1 + xη₀)/x, x ∝ yp².

*Weak pairing.* For xη₀ ≪ 1, ln(1 + w) ≈ w − w²/2 gives

η ≈ η₀(1 − xη₀/2).

The first loss of efficiency is quadratic in pressure.

*Strong pairing.* For xη₀ ≫ 1, η ≈ ln(xη₀)/x, which falls as 1/p² apart from the logarithm. Section 7 shows that this limit belongs to the lumped model and not to the diffusion problem it stands for.

For the example take y = 2×10⁻⁵ and k₂ = 10⁻¹⁸ m³/s. At 10 kPa, n₀ = 1.449×10¹⁹ m⁻³, so k₂n₀ = 14.49 s⁻¹ and

x = 14.49/19.74 = 0.734,
η = ln(1 + 0.734 × 0.861)/0.734 = 0.667.

At 20 kPa x is four times larger, 2.935, and

η = ln(1 + 2.935 × 0.861)/2.935 = 0.429.

Over the whole range η falls from 0.799 at 5 kPa to 0.205 at 40 kPa, while the diffusion-only value stays at 0.861.

The size of k₂ can be set against a hard-sphere encounter constant. For two amide molecules with a chosen diameter d = 0.6 nm and mean relative speed 761 m/s,

k_coll = πd² × 761 m/s = 8.61×10⁻¹⁶ m³/s.

The chosen k₂ is 1.2×10⁻³ of this. In this estimate, roughly one encounter in a thousand has to lead to lasting association for pairing to rival diffusion near 10 kPa. If association itself needed stabilising collisions with the carrier gas, so that k₂ ∝ p, x would vary as yp³ and the quadratic law would fail.

**5. The fate of the pairs**

Pairing lowers η because its products are assumed not to deposit. To weigh that assumption, let dimers of density m diffuse to the floor at the rate g_d k_d and deposit both Al atoms:

dn/dt = −k_d n − k₂n²,
dm/dt = ½k₂n² − g_d k_d m.

The total Al density is c = n + 2m. Adding the first equation to twice the second cancels the pairing terms:

dc/dt = −k_d(n + 2g_d m).

If g_d = 1, this is dc/dt = −k_d c, and the efficiency is η₀ however fast the pairing is. With g_d = 0.6 at 20 kPa, the efficiency is 0.769. Compared with non-depositing pairs, the share of the loss recovered is

(0.769 − 0.429)/(0.861 − 0.429) = 0.79.

At this mobility, slower diffusion of dimers thus accounts for a minor part of the loss. As long as the dimers react no further, the full drop from 0.861 to 0.429 requires g_d = 0; a g_d between 0 and 0.6 would give a result in between.

Growth of the products works in the other direction. Let non-depositing clusters, of number density M, capture monomers and merge with each other, all with the same constant k₂:

dn/dt = −k_d n − k₂n² − k₂nM,
dM/dt = ½k₂n² − ½k₂M².

A monomer captured by a cluster leaves the number of clusters unchanged, so that process is absent from the second equation. At 20 kPa η drops from 0.429 to 0.363. With growth included, the value 0.429 no longer needs non-depositing products: clusters of all sizes reaching the floor at about 0.07 k_d give it too. Every new term is again k₂ times a product of two densities, so the dependence on yp² survives.

**6. Rival losses and how to tell them apart**

Suppose that the parasitic loss is of first order in Al. Letting k₂ → 0 in the general formula, with r = k₁/k_d, gives

η = [1 − e^(−a(1+r))]/(1 + r).

For small r, expansion to first order yields

η ≈ η₀ − r(η₀ − a e^(−a)).

The bracket equals 1 − (1 + a)e^(−a), which is positive because e^a > 1 + a. At any r the slope has the same form, dη/dr = −[1 − (1 + u)e^(−u)]/(1 + r)² with u = a(1 + r), and is negative for the same reason. Efficiency therefore falls as r rises, and r rises with pressure because k_d ∝ 1/p:

- Unimolecular loss: k₁ constant, r ∝ p, linear onset.
- Ammonia-assisted loss: k₁ ∝ n_NH₃ ∝ p at fixed ammonia fraction, r ∝ p², quadratic onset.

Integration at low pressure gives onset orders of 0.995 and 2.000 for these two, and 2.000 for Al–Al pairing.

Match all three mechanisms at 20 kPa, which requires k₁ = 12.87 s⁻¹ there. The efficiencies are then:

- 5 kPa: pairing 0.799, unimolecular 0.699, ammonia-assisted 0.815.
- 10 kPa: 0.667, 0.582, 0.699.
- 40 kPa: 0.205, 0.277, 0.161.

All three fall. The ammonia-assisted curve stays within 0.05 of the pairing curve at these pressures, so a pressure series with errors of that size could not separate them. With a floor that absorbs every precursor molecule reaching it, a falling curve at fixed molar flow is, within this model, evidence for some gas-phase reaction of the Al species, but not for its order in Al. Nor does it prove that the products fail to deposit: the dimers of section 5 lower η merely by diffusing more slowly. On a real surface the fall could have another cause: if the rate constant for absorption drops faster than 1/p, η falls without any gas-phase loss.

The Al feed does separate them. A loss of first order in Al removes a fixed fraction, whatever y is. Doubling y at 20 kPa leaves the ammonia-assisted efficiency at 0.429, whereas pairing lowers it to 0.307. In the lumped model the deposited amount then grows by a factor

2 × 0.307/0.429 = 1.43

instead of 2. This amount is proportional to yη, hence to ln(1 + xη₀) at fixed pressure: growth rises ever more slowly with feed. The logarithm and the factor 1.43 belong to the lumped model. The resolved problem of section 7 gives a factor of 1.59 here, and growth ∝ √y when pairing is strong.

A sharper comparison uses the scaling of section 1. Go from 20 to 40 kPa and reduce y to a quarter, with the ammonia fraction unchanged. Pairing keeps η at 0.429. The first-order rivals ignore the change of y and fall to 0.277 or 0.161.

**7. What the lumped diffusion rate leaves out**

The resolved problem keeps the density profile across the channel:

∂n/∂t = D ∂²n/∂z² − k₂n²,

with the boundary conditions of section 3 and a uniform density n₀ at the inlet.

*No pairing.* Expand the uniform start in the modes sin(jπz/2H), with j = 1, 3, 5, … The coefficient of each mode is 4n₀/(jπ) and the mean of each mode over the channel is 2/(jπ). Mode j decays at the rate j²k_d, so

η = 1 − Σ_j [8/(π²j²)] e^(−j²a).

This gives 0.887, against the lumped 0.861. The lumped model assigns all the Al to the slowest mode, whereas that mode holds only 8/π² = 0.81 of it.

*Strong pairing.* When k₂n₀τ ≫ 1, measure time in units of 1/(k₂n₀) and height in units of

ℓ = √(D/(k₂n₀)).

If ℓ ≪ H, most of the deposition is over before the depleted layer reaches the ceiling, so the ceiling can be ignored and the scaled equation contains no parameters. The Al deposited per floor area is then Cn₀ℓ, with C a pure number. It is finite: at early scaled times t′ the flux varies as t′^(−1/2), whose integral converges at zero, and at late times the bulk density falls as 1/t′ and the depleted layer widens as √t′, so the flux falls as t′^(−3/2), which has a convergent integral. Dividing by the supply n₀H,

η ≈ Cℓ/H ∝ 1/p,

because D/n₀ ∝ 1/p². Al that enters within about ℓ of the floor is the most likely to escape pairing. It is not the only Al to do so: the bulk pairing rate falls as the gas is depleted, and a good part of the deposit comes from Al that entered more than 2ℓ above the floor.

With k₂ raised from 1000 to 4000 times its example value at 10 kPa, which is equivalent to doubling a high pressure, the resolved exponent of η in p is −0.98 (the third digit shifts by about 0.001 with the grid). The lumped exponent is −1.719. The latter is still short of −2 because of the logarithm: differentiating ln(xη₀)/x gives the exponent −2 + 2/ln(xη₀).

*The example range.* The resolved efficiency falls from 0.838 at 5 kPa to 0.532 at 20 kPa and 0.325 at 40 kPa. The lumped values are lower, by 5% of the resolved value at 5 kPa and by 37% at 40 kPa. Early deposition of Al that enters close to the floor explains the sign of the difference in the two limits above. That it is also the main cause at intermediate pairing is a conjecture.

The scaling law does not suffer from the lumping. The resolved efficiency is 0.5324 both at 20 kPa with y and at 40 kPa with y/4.

The lumped form can also be fitted to the resolved curve, with η₀ and a multiplier of x as free constants. The fit follows seven points between 5 and 40 kPa to within 0.03 in η. In this sense a model with competing first- and second-order losses reproduces the drop. The fitted constants are effective ones, however: η₀ = 0.854 instead of 0.887, and x multiplied by 0.52. Reading k₂ from such a fit, with k_d taken as π²D/(4H²), would give about half the true constant here. The factor is not universal: it changes with the pressure range fitted.

The curve reproduced here is that of a transport model, not a measured one. The model has no temperature gradient, no thermophoresis, no developed flow profile and no limit on the rate of surface incorporation. A surface that saturates would also make growth sublinear in Al feed, so the feed test needs growth limited by transport. The full set of values is in the numerical output below.

Calculated quantities

```
Temperature 1000 K; height 10 mm; Al fraction 2.0e-05
D at 10 kPa 8.0e-04 m^2/s; tau at 10 kPa 0.10 s
k2 1.0e-18 m^3/s; collision diameter 0.6 nm
Al density at 10 kPa 1.449e+19 m^-3
kd at 10 kPa 19.74 s^-1; a = kd*tau 1.974
Relative speed 761 m/s; k_collision 8.61e-16 m^3/s
k2/k_collision 1.16e-03
Diffusion-only efficiency, fixed molar flow 0.861
p/kPa: x | eta Al-Al | eta unimolecular | eta NH3-assisted
5: 0.183 | 0.799 | 0.699 | 0.815
10: 0.734 | 0.667 | 0.582 | 0.699
20: 2.935 | 0.429 | 0.429 | 0.429
40: 11.742 | 0.205 | 0.277 | 0.161
p/kPa: diffusion-only efficiency at fixed gas velocity
5: 0.981
10: 0.861
20: 0.627
40: 0.390
Matched first-order loss k1 at 20 kPa 12.87 s^-1
Onset order in p: Al-Al 2.000, unimolecular 0.995, NH3 2.000
20 kPa, doubled Al feed: Al-Al 0.307, NH3-assisted 0.429
20 kPa, deposited Al ratio on doubling feed, Al-Al 1.429
20 kPa, adduct exchange, bound fraction 0.5: 0.4295; effective k2: 0.4295
20 kPa, dimers deposit at 0.6 kd: 0.769
20 kPa, clusters scavenge monomers: 0.363
Resolved passive efficiency 0.8874; series 0.8874
p/kPa: resolved eta | lumped eta | refitted lumped eta
5.0: 0.838 | 0.799 | 0.821
7.5: 0.787 | 0.737 | 0.784
10.0: 0.730 | 0.667 | 0.739
15.0: 0.622 | 0.536 | 0.641
20.0: 0.532 | 0.429 | 0.547
30.0: 0.405 | 0.288 | 0.399
40.0: 0.325 | 0.205 | 0.299
Refit: passive efficiency 0.854, x multiplier 0.520
Largest refit residual 0.025
Resolved collapse: 20 kPa, y 0.53239; 40 kPa, y/4 0.53239
Strong-loss pressure exponent: resolved -0.985, lumped -1.719
```
